## Spherical-model critical exponents of the mean spherical approximation

**Conventions.** Particles of diameter $\sigma$ have number density $\rho$, packing fraction $\phi=\pi\rho\sigma^3/6$ and $\beta=1/k_BT$. Lengths are in units of $\sigma$ and wave numbers in $1/\sigma$, so that $2\pi\rho=12\phi$. Fourier transforms are $\hat f(k)=\int f(r)e^{i\mathbf k\cdot\mathbf r}d^3r$. The symbol $\eta$ denotes a critical exponent.

**Premises.**

1. The fluid is three-dimensional, with a hard core and the tail $u(r)=-\varepsilon e^{-z(r-1)}/r$ for $r>1$.
2. The Ornstein–Zernike relation $(1+\rho\hat h)(1-\rho\hat c)=1$ is closed by the mean spherical approximation (MSA): $g=1+h=0$ for $r<1$, and $c=-\beta u=Ke^{-z(r-1)}/r$ for $r>1$, with $K=\beta\varepsilon$.
3. The solution is the branch continuous with hard spheres at $K=0$, with $1-\rho\hat c(k)>0$ for all real $k$ before the critical point is reached.
4. The critical point satisfies the nondegeneracy conditions stated in step 4.

### Statement

The compressibility route gives
$$\beta\left(\frac{\partial P}{\partial\rho}\right)_T=A^2,\qquad A=\hat Q(0)=a\,t+b\,(\delta\phi)^2+O(t^2,t\,\delta\phi,\delta\phi^3),$$
with $t=(T-T_c)/T_c$, $\delta\phi=\phi-\phi_c$ and $a,b>0$. Hence
$$\gamma=2,\qquad \nu=1,\qquad \delta=5,\qquad \eta=0.$$
In the energy route, a nondegenerate critical point on the analytic branch has $\gamma=1$ and $\delta=3$. For the model evaluated below, the critical state of the compressibility route is not critical in the energy route.

### Proof

**1. Factorisation.** By the Wiener–Hopf theorem, the positive function $1-\rho\hat c$ factorises as
$$1-\rho\hat c(k)=\hat Q(k)\hat Q(-k),\qquad \hat Q(k)=1-12\phi\int_0^\infty q(r)e^{ikr}dr,$$
where $\hat Q$ has no zero in the upper half-plane. The compressibility relation $\beta\,\partial P/\partial\rho=1-\rho\hat c(0)$ then gives $A^2$.

Let $J(r)=\int_r^\infty s\,c(s)\,ds$. Since $\hat c(k)=2\pi\int_{-\infty}^{\infty}J(|r|)e^{ikr}dr$, the factorisation reads, for $r>0$,
$$J(r)=q(r)-12\phi\int_0^\infty q(s)q(s+r)\,ds .\tag{1}$$
The function $1/\hat Q(-k)$ is analytic in the lower half-plane, so its inverse transform has no part at $r>0$. Applying this to $(1+\rho\hat h)\hat Q(k)=1/\hat Q(-k)$ and differentiating in $r$ gives
$$r\,h(r)=-q'(r)+12\phi\int_0^\infty (r-s)h(|r-s|)q(s)\,ds,\quad r>0.\tag{2}$$

**2. Form of $q$.** Write $1/\hat Q(-k)=1+\int_0^\infty w(s)e^{-iks}ds$. Then $\hat Q(k)=(1-\rho\hat c)/\hat Q(-k)$ implies $q(r)=J(r)+\int_0^\infty w(s)J(r+s)ds$ for $r>0$. For $r>1$, $J\propto e^{-zr}$, hence
$$q(r)=d\,e^{-z(r-1)},\quad r>1.$$
Differentiating (1) at $r>1$ and comparing with $rc=Ke^{-z(r-1)}$ gives
$$K=z\,d\,p,\qquad p=1-12\phi\int_0^\infty q(r)e^{-zr}dr.\tag{3}$$

Put $h=g-1$ in (2), with $B=12\phi\int_0^\infty r\,q\,dr$:
$$r\,g(r)=Ar+B-q'(r)+12\phi\int_0^\infty(r-s)g(|r-s|)q(s)\,ds.\tag{4}$$
For $r<1$ the left side vanishes, and the integrand is nonzero only at $s>r+1$, where $q$ is exponential. Define
$$x=\frac{12\phi}{z}\int_1^\infty r\,g(r)e^{-zr}dr .$$
Then $q'=Ar+B-zxd\,e^{z(1-r)}$. Finite $h$ makes $q$ continuous at $r=1$, so for $r<1$
$$q=\tfrac A2(r^2-1)+B(r-1)+d\left[1+x\left(e^{z(1-r)}-1\right)\right].$$

**3. Algebraic solution.** Insert $q$ in the definitions of $A$ and $B$. With
$$m_0=\frac{x(e^z-1-z)+1+z}{z},\qquad m_1=x\left(\frac{e^z-1-z}{z^2}-\frac12\right)+\frac12+\frac1z+\frac1{z^2},$$
they become
$$(1-4\phi)A-6\phi B=1-12\phi d\,m_0,\qquad \tfrac32\phi A+(1+2\phi)B=12\phi d\,m_1 .$$
The determinant is $(1-4\phi)(1+2\phi)+9\phi^2=(1-\phi)^2$, so
$$A=\frac{(1+2\phi)(1-12\phi d\,m_0)+72\phi^2d\,m_1}{(1-\phi)^2},$$
$$B=\frac{12\phi(1-4\phi)d\,m_1-\frac32\phi(1-12\phi d\,m_0)}{(1-\phi)^2}.$$
Integration of $q\,e^{-zr}$ gives
$$p=1-12\phi\left[Aj_2+Bj_1+d\,\frac{x(\cosh z-1)+1-\frac12e^{-z}}{z}\right],$$
$$j_2=\frac{1-\frac12z^2-(1+z)e^{-z}}{z^3},\qquad j_1=\frac{1-z-e^{-z}}{z^2}.$$

Finally multiply (4) by $e^{-zr}$ and integrate over $r>0$. The part of the convolution with $s<r$ gives $12\phi\int_0^\infty qe^{-zr}dr$ times the transform of $rg$. The part with $s>r$ gives $-\frac12xd\,e^z$. The terms $Ar+B-q'$ give
$$\tfrac12xd(e^z-e^{-z})+e^{-z}\left[\frac{A(1+z)}{z^2}+\frac Bz+\frac d2\right].$$
Collecting them,
$$z\,x\,p=12\phi\,e^{-z}\left[\frac{A(1+z)}{z^2}+\frac Bz+\frac{(1-x)d}{2}\right].\tag{5}$$
At fixed $(x,\phi)$ the quantities $A$, $B$ and $p$ are affine in $d$. Equation (5) is therefore linear in $d$, and $d$, $A$ and $K$ are rational functions of $(x,\phi)$. Wherever their denominators and $\partial K/\partial x$ are nonzero, the implicit function theorem makes $x$, and with it $A$, analytic in $(K,\phi)$.

**4. Critical expansion.** On the locus $A=0$ put $\kappa=6\phi/(1+2\phi)$ and $L=m_0-\kappa m_1$. The linear equations give $B=2\kappa d\,m_1$ and $12\phi d=1/L$. Equations (5) and (3) reduce to
$$z\,x\,\ell=e^{-z}\left[\frac{2\kappa m_1}{z}+\frac{1-x}{2}\right],\qquad K_s(\phi)=\frac{z\,\ell}{12\phi L^2},$$
$$\ell=L-2\kappa m_1j_1-\frac{x(\cosh z-1)+1-\frac12e^{-z}}{z}.$$
The first equation is quadratic in $x$. The critical point is a minimum of $K_s$, a local maximum of temperature on the locus. The nondegeneracy conditions there are
$$\frac{\partial K}{\partial x}\ne0,\qquad A_K\equiv\left(\frac{\partial A}{\partial K}\right)_\phi<0,\qquad K_s''>0,\qquad B\neq0.$$
Differentiate $A(K_s(\phi),\phi)=0$ once and twice. Since $K_s'(\phi_c)=0$,
$$\left(\frac{\partial A}{\partial\phi}\right)_K=0,\qquad \left(\frac{\partial^2A}{\partial\phi^2}\right)_K=-A_KK_s''.$$
With $K-K_c=-K_ct+O(t^2)$, Taylor's theorem gives the stated form of $A$, with
$$a=-K_cA_K,\qquad b=\frac{aK_s''}{2K_c}.$$

**5. Exponents.**

- On the critical isochore, $\beta\,\partial P/\partial\rho=a^2t^2$ to leading order, so $\gamma=2$.
- On the critical isotherm, $\beta\,\partial P/\partial\rho=b^2(\delta\phi)^4$ to leading order. Integration over $\rho=6\phi/(\pi\sigma^3)$ gives
$$\beta(P-P_c)=\frac{6b^2}{5\pi\sigma^3}(\delta\phi)^5,\qquad \delta=5 .$$
- With $M_2=12\phi\int_0^\infty r^2q\,dr$, the expansion $\hat Q(k)=A-ikB+\frac12M_2k^2+O(k^3)$ gives the structure factor
$$\frac1{S(k)}=A^2+(B^2+AM_2)k^2+O(k^4).$$
Defining $\xi$ by $S(k)\simeq S(0)/(1+\xi^2k^2)$, one finds $\xi\simeq\sigma|B|/A\propto t^{-1}$ on the critical isochore, so $\nu=1$. At $A=0$, $S(k)\simeq1/(B^2k^2)$, so $\eta=0$.

**6. Energy route.** The excess energy per particle is $U/N=-\varepsilon ze^zx$, and $\partial(\beta F/N)/\partial K=U/(N\varepsilon)$ at fixed density. Let $I(K,\phi)=\int_0^Kx\,dK'$. Take the hard-sphere value $A_0^2=(1+2\phi)^2/(1-\phi)^4$ from the compressibility route as the integration constant. From $\partial P/\partial\rho=\rho\,\partial^2(\rho F/N)/\partial\rho^2$,
$$R_E\equiv\beta\left(\frac{\partial P}{\partial\rho}\right)_E=A_0^2-ze^z\phi\left(2I_\phi+\phi I_{\phi\phi}\right).\tag{6}$$
Integration by parts gives $I=Kx-\int_{x_0}^{x}K(x',\phi)dx'$, where $K(x_0,\phi)=0$. Therefore
$$I_\phi=-\int_{x_0}^{x}K_\phi\,dx',\qquad I_{\phi\phi}=-\int_{x_0}^{x}K_{\phi\phi}\,dx'+\left[\frac{K_\phi^2}{K_x}\right]_{x_0}^{x}.$$
On a branch with $K_x>0$, $R_E$ is analytic. At a critical point of this route, $R_E=\partial R_E/\partial\phi=0$. If the next coefficients are nonzero, $R_E=a_Et+b_E(\delta\phi)^2$ to leading order on the two paths, with $t$ and $\delta\phi$ measured from that point. Here $R_E$ itself, not its square root, has this form, so $\gamma=1$ and $\delta=3$. ∎

### Numerical illustration: a Yukawa model of SF$_6$ at 319 K

The assumed parameters are $z=2$, $\sigma=0.5$ nm and a compressibility-route critical temperature $T_c=318$ K. All results are those of this model.

Minimising $K_s$ gives $\phi_c=0.1660$ and $K_c=1.114$, so the required well depth is $\varepsilon=K_ck_BT_c=30.5$ meV. At the critical point:

| Quantity | Value |
|---|---|
| $\partial K/\partial x$ | 9.47 |
| $K_s''$ | 46.1 |
| $B$ | 1.25 |
| $a$ | 7.70 |
| $b$ | 159 |

At 319 K on the critical isochore, $t=0.00314$. The leading law gives $A=at=0.0242$, while solution of the full algebraic equations gives $A=0.0233$. The latter yields
$$\beta\,\frac{\partial P}{\partial\rho}=A^2=5.41 × 10⁻⁴,\qquad S(0)=1850.$$
The leading correlation length is $\xi=\sigma B/(at)=25.7$ nm.

At $(K_c,\phi_c)$, equation (6) gives $R_E=-0.643$. On the isochore $\phi_c$, $K_x$ is positive from $x_0$ to the critical value of $x$, and $R_E$ starts from the positive value $A_0^2$ at $K=0$. By continuity, $R_E$ vanishes at some $K<K_c$: the energy route loses stability above 318 K on this isochore, and the two routes do not share this critical point.